# Spin Filtering by Exponential Decay in a Magnetic Tunnel Barrier

**Setting.** Electrons from a nonmagnetic electrode strike a magnetic insulating film of thickness $d=2$ nm at normal incidence. An identical electrode lies behind the film. The film is uniformly magnetized, and exchange splits its conduction band, so the two spin directions along the magnetization meet different rectangular barriers. Measured from the energy of the incoming electron, their heights are $\phi_\uparrow=0.9$ eV and $\phi_\downarrow=1.1$ eV. The kinetic energy in the electrodes is $E$. Take the free-electron mass $m$ everywhere, vanishing bias, and elastic tunneling without spin flips. Use $\sqrt{2m}/\hbar=5.1232\ \mathrm{nm^{-1}\,eV^{-1/2}}$.

## Part (a)

**Question.** Derive the transmission probability $T$ of one spin direction. Identify its exponential factor for a thick barrier.

**Answer.** Inside the film the electron energy lies $\phi$ below the barrier top, so the Schrödinger equation reads
$$
-\frac{\hbar^2}{2m}\psi''+\phi\,\psi=0,\qquad \psi''=\kappa^2\psi,\qquad \kappa=\frac{\sqrt{2m\phi}}{\hbar}.
$$
In the electrodes the wave number is $k=\sqrt{2mE}/\hbar$. Let the wave be $e^{ikx}+re^{-ikx}$ for $x<0$ and $te^{ik(x-d)}$ for $x>d$. At $x=d$ the outgoing wave has value $t$ and slope $ikt$. The solution in the film with this value and slope is
$$
\psi(x)=t\left[\cosh\kappa(x-d)+\frac{ik}{\kappa}\sinh\kappa(x-d)\right].
$$
Continuity of $\psi$ at $x=0$ gives
$$
1+r=t\left[\cosh\kappa d-\frac{ik}{\kappa}\sinh\kappa d\right].
$$
Continuity of $\psi'$ gives $ik(1-r)=t[-\kappa\sinh\kappa d+ik\cosh\kappa d]$. Dividing by $ik$, with $-1/i=i$, turns this into
$$
1-r=t\left[\cosh\kappa d+\frac{i\kappa}{k}\sinh\kappa d\right].
$$
Adding the two conditions removes $r$:
$$
2=t\left[2\cosh\kappa d+i\left(\frac{\kappa}{k}-\frac{k}{\kappa}\right)\sinh\kappa d\right].
$$
The electrodes are identical, so $T=|t|^2$. With $\cosh^2=1+\sinh^2$,
$$
\frac1T=1+\left[1+\frac14\left(\frac{\kappa}{k}-\frac{k}{\kappa}\right)^2\right]\sinh^2\kappa d
=1+\frac14\left(\frac{\kappa}{k}+\frac{k}{\kappa}\right)^2\sinh^2\kappa d .
$$
Since $\kappa^2/k^2=\phi/E$, the squared sum equals $\phi/E+2+E/\phi=(E+\phi)^2/(E\phi)$. Hence
$$
T=\left[1+\frac{(E+\phi)^2}{4E\phi}\sinh^2\kappa d\right]^{-1}.
$$
For $\kappa d\gg1$, $\sinh^2\kappa d\approx e^{2\kappa d}/4$ and the 1 is negligible:
$$
T\approx\frac{16E\phi}{(E+\phi)^2}\,e^{-2\kappa d}.
$$
The fraction comes from matching at the two faces and does not depend on $d$. The exponential factor is therefore the factor by which $T$ falls when a further thickness $d$ is added to an already thick barrier.

## Part (b)

**Question.** The incoming beam is unpolarized. Keeping the exponential factors alone, express the transmitted polarization $P=(T_\uparrow-T_\downarrow)/(T_\uparrow+T_\downarrow)$ through $\kappa_\uparrow$, $\kappa_\downarrow$ and $d$.

**Answer.** An unpolarized beam contains both spin directions along the magnetization with weight $\tfrac12$. Without spin flips each is transmitted independently, and the common weight cancels in $P$:
$$
P=\frac{e^{-2\kappa_\uparrow d}-e^{-2\kappa_\downarrow d}}{e^{-2\kappa_\uparrow d}+e^{-2\kappa_\downarrow d}} .
$$
Divide numerator and denominator by $e^{-(\kappa_\uparrow+\kappa_\downarrow)d}$. The first exponent becomes $(\kappa_\downarrow-\kappa_\uparrow)d$ and the second its negative, so
$$
P=\tanh\left[(\kappa_\downarrow-\kappa_\uparrow)d\right].
$$
The sign is positive because the up electrons meet the lower barrier and decay more slowly.

## Part (c)

**Question.** Show that $P$ is about 77 percent for the given film. Check the number with an estimate for small splitting.

**Answer.** The decay constants are
$$
\kappa_\uparrow=5.1232\sqrt{0.9}=4.860\ \mathrm{nm^{-1}},\qquad
\kappa_\downarrow=5.1232\sqrt{1.1}=5.373\ \mathrm{nm^{-1}}.
$$
Their difference is $0.513\ \mathrm{nm^{-1}}$, and multiplication by 2 nm gives 1.026. Thus
$$
P=\tanh(1.026)=0.772 .
$$
The factors themselves are $3.605\times10^{-9}$ and $4.632\times10^{-10}$. Their ratio is 7.78, which gives the same result as $(7.78-1)/(7.78+1)=0.772$.

For the estimate, write the heights as $\bar\phi\mp\Delta/2$, with $\bar\phi=1.0$ eV and $\Delta=0.2$ eV, and set $u=\Delta/(2\bar\phi)$. Expanding the roots,
$$
\sqrt{1+u}-\sqrt{1-u}=u+\frac{u^3}{8}+\dots,
\qquad
\kappa_\downarrow-\kappa_\uparrow\approx\frac{\bar\kappa\,\Delta}{2\bar\phi},
$$
where $\bar\kappa$ belongs to $\bar\phi$. The argument of the hyperbolic tangent becomes $5.1232\times0.2\times2/2=1.025$, and again $P\approx0.772$. The ratio of the first neglected term to the retained one is $u^2/8$, about 0.1 percent.

The exponential part can also be isolated without using its formula. Numerical integration of the Schrödinger equation through films of 2 and 4 nm gives a ratio $T(4\ \mathrm{nm})/T(2\ \mathrm{nm})$ for each spin. The polarization formed from these two ratios is 77.2 percent.

## Part (d)

**Question.** Does the film turn down spins into up spins? How do polarization and transmission change with thickness at fixed barrier heights?

**Answer.** The film turns no down spin into an up spin, since flips are excluded. It removes down electrons from the transmitted beam more strongly than up electrons, and what is not transmitted is reflected. With $R=1-T$ and the exponential factors used for $T$, the reflected polarization is
$$
\frac{R_\uparrow-R_\downarrow}{R_\uparrow+R_\downarrow}
=-\frac{T_\uparrow-T_\downarrow}{2-T_\uparrow-T_\downarrow}\approx-1.6\times10^{-9}.
$$
It is opposite in sign and minute, because nearly all electrons of both spins return.

For a thick film,
$$
1-P=\frac{2}{e^{2(\kappa_\downarrow-\kappa_\uparrow)d}+1}\approx2e^{-2(\kappa_\downarrow-\kappa_\uparrow)d},
$$
so $P$ approaches 1 exponentially. The price is paid in current:

| $d$ (nm) | $P$ (percent) | mean exponential factor |
|---|---|---|
| 1 | 47.2 | $4.08\times10^{-5}$ |
| 2 | 77.2 | $2.03\times10^{-9}$ |
| 3 | 91.2 | $1.13\times10^{-13}$ |

Going from 2 to 3 nm adds 14 percentage points of polarization and reduces the mean factor about 18,000 times. In the opposite limit $d\to0$ the formula gives $P\to0$, but the separation into prefactor and exponential no longer holds when $\kappa d$ is small.

## Part (e)

**Question.** Take $E=5$ eV. How do the interface prefactors and oblique incidence change the result?

**Answer.** The prefactors $16E\phi/(E+\phi)^2$ are 2.068 for up and 2.365 for down. The ratio of transmissions falls to $7.782\times2.068/2.365=6.80$, and
$$
P=\frac{6.80-1}{6.80+1}=0.744 .
$$
The reduction follows from
$$
\frac{d}{d\phi}\frac{\phi}{(E+\phi)^2}=\frac{E-\phi}{(E+\phi)^3},
$$
which is positive for $\phi<E$: the higher barrier then has the larger prefactor.

For oblique incidence on a flat film, the momentum along the film is conserved. An electron with transverse energy $E_t$ has only $E-E_t$ for its normal motion, so its barrier is $\phi+E_t$. At small bias the current sums over the transverse momentum plane, whose area element is proportional to $dE_t$. Keep the exponentials alone, set $a=2d\sqrt{2m}/\hbar$ and substitute $s=\sqrt{\phi+E_t}$, so that $dE_t=2s\,ds$. The integrand is negligible at $E_t=E$, so the upper limit may be moved to infinity:
$$
\int_0^\infty e^{-a\sqrt{\phi+E_t}}\,dE_t=\int_{\sqrt\phi}^{\infty}2s\,e^{-as}\,ds
=\frac{2}{a^2}\,(1+2\kappa d)\,e^{-2\kappa d},
$$
because $a\sqrt\phi=2\kappa d$. With $2\kappa d=19.441$ and $21.493$, the ratio becomes $7.782\times20.441/22.493=7.07$ and $P=0.752$. Using the full $T$ of part (a) inside the integral includes both effects and gives 72.5 percent.

## Part (f)

**Question.** Europium chalcogenides such as EuS and EuO serve as spin-filter barriers at low temperature. Judge how far the 77 percent can be carried over to such a junction.

**Answer.** The example lies in the rough regime of these junctions: films of a few nanometres, barriers near 1 eV and splittings of a few tenths of an eV. A splitting of 0.2 eV is toward the low end. The estimates below change one assumption at a time, keep the exponential factors alone, and use round inputs that are not fitted to either material.

*Band mass.* The decay constant scales as the square root of the mass in the film. With half the free mass and unchanged barrier heights, the argument drops to $1.026\sqrt{0.5}=0.725$ and $P$ to 62 percent.

*Uneven thickness.* Let the local thickness $t$ be Gaussian about $d$ with rms variation $s=0.2$ nm, each patch conducting as a flat film. Completing the square in the exponent,
$$
-2\kappa t-\frac{(t-d)^2}{2s^2}=-2\kappa d+2\kappa^2s^2-\frac{(t-d+2\kappa s^2)^2}{2s^2}.
$$
The average factor is therefore $e^{-2\kappa d+2\kappa^2s^2}$, and the current is centred on patches of thickness $d-2\kappa s^2\approx1.6$ nm. Half the difference of the two exponents is now
$$
(\kappa_\downarrow-\kappa_\uparrow)d-s^2(\kappa_\downarrow^2-\kappa_\uparrow^2)=1.026-0.210=0.816,
$$
so $P=67$ percent. The thin patches carry most of the current and filter less well.

*Bias.* A voltage of 0.1 V, or 0.5 MV/cm, tilts the barrier to $\phi-eVx/d$. If $\kappa$ changes little over a decay length, successive slices multiply the amplitude by $e^{-\kappa(x)dx}$, and the exponent of the transmission becomes $-2\int_0^d\kappa(x)\,dx$. For electrons at the emitter Fermi level this gives 78 percent. At low temperature the current is carried by all electrons between the two Fermi levels, and the deeper ones meet higher barriers; the average over this window is 77.4 percent, so the rise nearly disappears.

*Image charges.* An electron midway between two metal faces has images of alternating sign at distances $d,2d,3d,\dots$ on both sides. A factor $\tfrac12$ enters because the charge is induced:
$$
U=-\frac12\cdot2\cdot\frac{e^2}{4\pi\varepsilon_0\varepsilon_r d}\left(1-\frac12+\frac13-\dots\right)=-\frac{e^2\ln2}{4\pi\varepsilon_0\varepsilon_r d}.
$$
For $\varepsilon_r=5$ this is $-0.10$ eV. Lowering both barriers uniformly by that amount gives 79 percent. This estimate omits two effects near the faces that work against each other. The stronger lowering there raises $P$, while the narrowing it causes, about 0.07 nm at each face, lowers $P$. With the position-dependent image potential in the exponent $-2\int\kappa\,dx$ the net result is about 81 percent. With the full transmission at $E=5$ eV the uniform and the position-dependent lowering give nearly the same value, 76.3 and 76.5 percent, against 74.4 percent without images.

*Temperature.* At 4 K, with the splitting held fixed, the thermal spread of electron energies changes $P$ by about $10^{-4}$ percentage points. The splitting itself is the sensitive quantity, because it shrinks as the magnetization is lost on warming toward the Curie temperature, roughly 16 K for EuS and 70 K for EuO. Half the splitting at the same mean height gives 47 percent. This agrees with the 1 nm film of part (d) because, for small splitting, $P$ depends on $\Delta$ and $d$ through their product.

Among these estimates, the band mass, the thickness variation and a loss of splitting move the result most, and all three lower it. A larger splitting acts as strongly in the opposite direction: at the same mean height of 1 eV and the free mass, the formula of part (b) gives 95 percent for 0.36 eV and 99 percent for 0.54 eV, values near those reported for EuS and EuO. The corrections do not simply add, so a prediction for a particular junction needs them in one calculation with measured inputs. All the estimates also assume that the decay in the film is set by the conduction band edge alone. The gaps of EuO and EuS are only about 1.1 and 1.7 eV, so an electron 1 eV below the conduction band is also close in energy to the occupied 4f states. These can change the decay constants substantially, and a quantitative prediction should take $\kappa_\uparrow$ and $\kappa_\downarrow$ from the band structure of the material. The value of 77 percent describes the exponential factors of an ideal flat film with a single parabolic band and the free-electron mass. The numerical output lists most of the values used here.

## Numbers as computed

```
thickness d = 2.0 nm
barrier heights up, down = 0.9, 1.1 eV
sqrt(2 m_e)/hbar = 5.1232 nm^-1 eV^-1/2
kappa up, down = 4.8603, 5.3732 nm^-1
kappa difference = 0.5130 nm^-1
(kappa difference) d = 1.0259 (no unit)
exponents 2 kappa d up, down = 19.441, 21.493
exponential factors up, down = 3.605e-09, 4.632e-10
ratio of factors up/down = 7.782
P, exponential factors alone = 77.23 percent
P, from integrated equation, d to 2d = 77.23 percent
P, small-splitting estimate = 77.17 percent
P of reflected beam = -1.57e-07 percent
at 1 nm: P = 47.2 percent, mean factor = 4.08e-05
at 3 nm: P = 91.2 percent, mean factor = 1.13e-13
at 2 nm: mean factor = 2.03e-09
-- neglected effects, one at a time --
electrode kinetic energy = 5.0 eV
prefactors up, down = 2.068, 2.365
exact T up, down = 7.456e-09, 1.095e-09
P with prefactors = 74.4 percent
P with oblique incidence = 75.2 percent
P with oblique incidence and exact T = 72.5 percent
P with band mass 0.5 m_e = 62.0 percent
rms thickness variation = 0.2 nm
dominant thickness up, down = 1.61, 1.57 nm
P with thickness variation = 67.3 percent
bias = 0.1 V, field = 0.50 MV/cm
P with bias = 78.3 percent
relative permittivity = 5.0
midplane image lowering = 0.100 eV
P with image lowering = 79.4 percent
temperature = 4 K, kT = 0.345 meV
change of P by thermal spread = 9.0e-05 percentage points
P with half the splitting = 47.2 percent
```
